# Why bare boundary charges drain an oxide cluster and core repulsion helps: test program

```python
"""Leakage from an embedded O2- ion to its neighbouring cations.
Claim: a bare charge q has a false level -q^2/2 + U below the anion's top level;
a core repulsion A*exp(-b*r^2) lifts it and makes electron transfer costly.
U: electron energy at the cation site due to all other ions.
d: cation-anion distance. Hartree atomic units inside, eV and nm in output.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp, df

EV = physical_constants['Hartree energy in eV'][0]
NM = physical_constants['Bohr radius'][0] * 1e9
q = 2.0
d_nm = 0.26
d = d_nm / NM
PROBE = np.array([0.0, 0.0, d])
S_EXP = [0.08 * 2.8**k for k in range(8)]
P_EXP = [0.1, 0.3, 0.9]
SPHERE = 1.5


def lattice(n):
    """Neutral rock-salt cube with fractional face charges; origin omitted."""
    charges, places = [], []
    for i in range(-n, n + 1):
        for j in range(-n, n + 1):
            for k in range(-n, n + 1):
                if i == j == k == 0:
                    continue
                weight = 0.5**sum(abs(x) == n for x in (i, j, k))
                sign = 1 if (i + j + k) % 2 else -1
                charges.append(q * sign * weight)
                places.append((i * d, j * d, k * d))
    return np.array(charges), np.array(places)


def cation_site_energy(n):
    charges, places = lattice(n)
    dist = np.linalg.norm(places - PROBE, axis=1)
    keep = dist > 1e-6
    return q / d - np.sum(charges[keep] / dist[keep])


CHARGES, PLACES = lattice(3)
radius = np.linalg.norm(PLACES, axis=1)
CORES = PLACES[(CHARGES > 0) & (radius < 2.3 * d)]
NEAREST = PLACES[(CHARGES > 0) & (radius < 1.1 * d)]


def ghost_basis(s_exp, p_exp):
    return [[0, [a, 1.0]] for a in s_exp] + [[1, [a, 1.0]] for a in p_exp]


def repulsion(mol, A, b, centres):
    """Matrix of A*exp(-b*r^2) summed over the given centres."""
    aux = gto.M(atom=[('ghost1', tuple(R)) for R in centres], unit='Bohr',
                basis={'ghost1': ghost_basis([b], [])}, verbose=0)
    three = df.incore.aux_e2(mol, aux, intor='int3c1e', aosym='s1')
    return A * three.sum(axis=2) / (2 * b / np.pi)**0.75


def free_level(s_exp, A=0.0, b=1.0):
    """Lowest s level of one free cation in a Gaussian basis."""
    mol = gto.M(atom=[('ghost1', (0., 0., 0.))], unit='Bohr', verbose=0,
                basis={'ghost1': ghost_basis(s_exp, [])})
    with mol.with_rinv_origin((0., 0., 0.)):
        h = mol.intor('int1e_kin') - q * mol.intor('int1e_rinv')
    if A:
        h = h + repulsion(mol, A, b, [(0., 0., 0.)])
    return eigh(h, mol.intor('int1e_ovlp'), eigvals_only=True)[0]


def radial_level(A, b):
    """The same level from a radial finite-difference grid."""
    step = 0.01
    r = step * np.arange(1, 3000)
    diag = 1 / step**2 - q / r + A * np.exp(-b * r**2)
    off = np.full(r.size - 1, -0.5 / step**2)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def make_mol(obasis, sites=(), s_exp=S_EXP, p_exp=P_EXP, spin=0):
    atoms = [('O', (0., 0., 0.))] + [('ghost1', tuple(R)) for R in sites]
    basis = {'O': obasis}
    if len(sites):
        basis['ghost1'] = ghost_basis(s_exp, p_exp)
    return gto.M(atom=atoms, basis=basis, charge=-2, spin=spin,
                 unit='Bohr', verbose=0)


def one_electron(mol, A, b, cores, skip_probe=False):
    h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    if mol.has_ecp():
        h = h + mol.intor('ECPscalar')
    for charge, R in zip(CHARGES, PLACES):
        if skip_probe and np.linalg.norm(R - PROBE) < 1e-6:
            continue
        with mol.with_rinv_origin(R):
            h = h - charge * mol.intor('int1e_rinv')
    if A:
        h = h + repulsion(mol, A, b, cores)
    return h


def solve(mf, h, dm=None):
    mf.get_hcore = lambda *args: h
    mf.conv_tol = 1e-8
    mf.max_cycle = 100
    mf.kernel(dm0=dm)
    if not mf.converged:
        second = mf.newton()
        second.max_cycle = 60
        second.kernel(mf.mo_coeff, mf.mo_occ)
        for name in ('e_tot', 'mo_coeff', 'mo_occ', 'mo_energy', 'converged'):
            setattr(mf, name, getattr(second, name))
    assert mf.converged
    return mf


def sphere_electrons(mf):
    """Electrons within SPHERE of the probed cation, by quadrature."""
    x, wx = np.polynomial.legendre.leggauss(32)
    c, wc = np.polynomial.legendre.leggauss(14)
    r, wr = SPHERE * (x + 1) / 2, SPHERE * wx / 2
    phi = 2 * np.pi * np.arange(20) / 20
    R, C, P = np.meshgrid(r, c, phi, indexing='ij')
    S = np.sqrt(1 - C**2)
    pts = np.stack([R * S * np.cos(P), R * S * np.sin(P), R * C], axis=-1)
    weights = (wr * r**2)[:, None, None] * wc[None, :, None]
    weights = (weights * np.full(20, 2 * np.pi / 20)).ravel()
    ao = mf.mol.eval_gto('GTOval_sph', pts.reshape(-1, 3) + PROBE)
    dm = np.asarray(mf.make_rdm1())
    if dm.ndim == 3:
        dm = dm.sum(axis=0)
    return weights @ np.sum((ao @ dm) * ao, axis=1)


def study(obasis, A, b, cores=CORES, s_exp=S_EXP, p_exp=P_EXP,
          closed=True, triplet=True):
    """O2- without, then with, basis functions at the probed cation."""
    small = make_mol(obasis)
    anion = solve(scf.RHF(small), one_electron(small, A, b, cores))
    big = make_mol(obasis, [PROBE], s_exp, p_exp)
    h = one_electron(big, A, b, cores)
    occ = np.zeros((big.nao, 5))
    occ[:small.nao] = anion.mo_coeff[:, :5]
    dm = 2 * occ @ occ.T
    fock = h + scf.RHF(big).get_veff(big, dm)
    block = slice(small.nao, small.nao + len(s_exp))
    level, vec = eigh(fock[block, block],
                      big.intor('int1e_ovlp')[block, block])
    out = dict(anion=anion, homo=anion.mo_energy[4], level=level[0])
    if closed:
        out['closed'] = solve(scf.RHF(big), h, dm)
    if triplet:
        moved = np.zeros(big.nao)
        moved[block] = vec[:, 0]
        alpha = occ @ occ.T + np.outer(moved, moved)
        beta = occ[:, :4] @ occ[:, :4].T
        big3 = make_mol(obasis, [PROBE], s_exp, p_exp, spin=2)
        out['triplet'] = solve(scf.UHF(big3), h, np.array([alpha, beta]))
    return out


# Free Sr2+: valence level, core levels, and the effect of exclusion.
sr_level = {}
for name in ('def2-tzvpp', 'def2-qzvpp'):
    sr = gto.M(atom='Sr 0 0 0', charge=2, basis=name, ecp=name, verbose=0)
    ion = scf.RHF(sr)
    ion.kernel()
    assert ion.converged
    sr_level[name] = ion.mo_energy[4]
valence = sr_level['def2-qzvpp']
assert abs(valence - sr_level['def2-tzvpp']) < 0.01
overlap = ion.get_ovlp()
core = overlap @ ion.mo_coeff[:, :4]
lift = (core * (valence - ion.mo_energy[:4])) @ core.T
lifted = eigh(ion.get_fock() + lift, overlap, eigvals_only=True)[0]
assert abs(lifted - valence) < 1e-5
assert ion.mo_energy[3] < valence - 0.3

# Bare levels, one-Gaussian level, and penetration of a 1s cloud.
bare_free = free_level(S_EXP)
assert abs(bare_free + q**2 / 2) < 0.01
best = minimize_scalar(lambda a: free_level([a]), bounds=(0.2, 5),
                       method='bounded')
assert abs(best.fun + 4 * q**2 / (3 * np.pi)) < 1e-5
for R in (0.7, 1.5):
    density = lambda r: 4 * q**3 * r**2 * np.exp(-2 * q * r)
    cloud = (quad(density, 0, R)[0] / R
             + quad(lambda r: density(r) / r, R, np.inf)[0])
    formula = (1 - (1 + q * R) * np.exp(-2 * q * R)) / R
    assert abs(cloud - formula) < 1e-8

# The repulsion strength follows from the computed Sr2+ valence level.
b1, b2 = 0.5, 0.8
A1, A2 = [brentq(lambda A: radial_level(A, b) - valence, 0, 2000)
          for b in (b1, b2)]
gauss_level = free_level(S_EXP, A1, b1)
assert abs(gauss_level - valence) < 0.01

U = cation_site_energy(3)
array_error = U - cation_site_energy(8)
assert abs(array_error) < 0.03

# Bare and repulsive boundaries in two oxygen basis sets.
DZ, TZ = 'aug-cc-pvdz', 'aug-cc-pvtz'
bare, soft = study(DZ, 0, b1), study(DZ, A1, b1)
bare_tz = study(TZ, 0, b1, closed=False)
soft_tz = study(TZ, A1, b1)


def gain(s):
    return s['closed'].e_tot - s['anion'].e_tot


bare_move = bare['triplet'].e_tot - bare['anion'].e_tot
soft_move = soft['triplet'].e_tot - soft['closed'].e_tot
bare_move_tz = bare_tz['triplet'].e_tot - bare_tz['anion'].e_tot
soft_move_tz = soft_tz['triplet'].e_tot - soft_tz['closed'].e_tot
bare_estimate = -q**2 / 2 + U - bare['homo'] - 1 / d
soft_estimate = soft['level'] - soft['homo'] - 1 / d
n_bare0, n_bare = [sphere_electrons(bare[k]) for k in ('anion', 'closed')]
n_soft0, n_soft = [sphere_electrons(soft[k]) for k in ('anion', 'closed')]
n_move = sphere_electrons(bare['triplet'])

assert abs(bare['level'] - (-q**2 / 2 + U)) < 0.03
assert bare['level'] < bare['homo'] < soft['level']
assert bare_estimate - 0.2 < bare_move < bare_estimate + 0.03
assert soft_estimate > 0 and soft_move > 0.1
assert gain(bare) < -0.3 and n_bare - n_bare0 > 0.8
assert -0.05 < gain(soft) < 1e-6 and abs(n_soft - n_soft0) < 0.1
assert abs(bare_move_tz - bare_move) < 0.05
assert abs(soft_move_tz - soft_move) < 0.05

# One Gaussian on the bare charge is enough to expose the fault.
single = study(DZ, 0, b1, s_exp=[best.x], p_exp=[], closed=False)
single_move = single['triplet'].e_tot - single['anion'].e_tot
assert single_move < -0.3

# Remove the repulsion at the probed cation only.
others = CORES[np.linalg.norm(CORES - PROBE, axis=1) > 1e-6]
one_open = study(DZ, A1, b1, cores=others, triplet=False)
n_open = sphere_electrons(one_open['closed'])
assert gain(one_open) < -0.3 and n_open > 0.8

# A different repulsion range with the same valence level.
other_range = study(DZ, A2, b2)
other_move = other_range['triplet'].e_tot - other_range['closed'].e_tot
n_other = sphere_electrons(other_range['closed'])
assert other_move > 0.1 and n_other < 0.2

# Basis functions on all six neighbours, all with repulsion.
six = make_mol(DZ, NEAREST)
six_scf = solve(scf.RHF(six), one_electron(six, A1, b1, CORES))
n_six = sphere_electrons(six_scf)
six_gain = six_scf.e_tot - soft['anion'].e_tot
assert n_six < 0.2 and -0.1 < six_gain < 1e-6

# Replace the probed model cation by Sr2+ with explicit 4s and 4p electrons.
pair = gto.M(atom=[('O', (0., 0., 0.)), ('Sr', tuple(PROBE))], unit='Bohr',
             basis={'O': DZ, 'Sr': 'def2-tzvpp'}, ecp={'Sr': 'def2-tzvpp'},
             verbose=0)
explicit = solve(scf.RHF(pair), one_electron(pair, A1, b1, others, True))
homo_model = soft['closed'].mo_energy[4]
homo_explicit = explicit.mo_energy[8]
assert abs(homo_model - homo_explicit) < 0.03
assert explicit.mo_energy[9] > homo_explicit + 0.1

# Sizes of neglected effects.
corr = {k: mp.MP2(m).kernel()[0] for k, m in
        (('b0', bare['anion']), ('b1', bare['triplet']),
         ('s0', soft['closed']), ('s1', soft['triplet']))}
bare_corr, soft_corr = corr['b1'] - corr['b0'], corr['s1'] - corr['s0']
eps_rough = 3.5
polarization = (1 - 1 / eps_rough) / d
field_rough = 5.0
field_drop = field_rough * 0.1 * d_nm
assert bare_move + abs(bare_corr) + polarization < 0
assert soft_move - abs(soft_corr) - polarization > 0


def show(label, value, unit='eV', digits=3):
    print(f'{label}: {value:.{digits}f} {unit}')


show('cation-anion distance', d_nm, 'nm')
show('boundary charge', q, 'e', 1)
print('cations given repulsion:', len(CORES))
show('Sr2+ valence s level, def2-QZVPP', valence * EV)
show('shift from def2-TZVPP', (valence - sr_level['def2-tzvpp']) * EV, 'eV', 4)
show('Sr2+ filled 4s level', ion.mo_energy[0] * EV)
show('Sr2+ filled 4p level', ion.mo_energy[3] * EV)
show('lowest level after Phillips-Kleinman lift', lifted * EV)
show('free bare-charge level, Gaussian basis', bare_free * EV)
show('free bare-charge level, one Gaussian', best.fun * EV)
show('best single Gaussian exponent', best.x, 'bohr^-2')
show('repulsion exponent b', b1, 'bohr^-2')
show('repulsion strength A', A1 * EV)
show('free repulsive-cation level, Gaussian basis', gauss_level * EV)
show('lattice energy U at cation site', U * EV)
show('finite-array error in U', array_error * EV)
show('predicted embedded bare level', (-q**2 / 2 + U) * EV)
show('computed embedded bare level', bare['level'] * EV)
show('embedded repulsive level, this basis only', soft['level'] * EV)
show('O2- top level, bare boundary', bare['homo'] * EV)
show('O2- top level, repulsive boundary', soft['homo'] * EV)
show('electron-hole attraction 1/d', EV / d)
show('bare transfer energy, estimate', bare_estimate * EV)
show('bare transfer energy, triplet SCF', bare_move * EV)
show('bare transfer shift, larger O basis', (bare_move_tz - bare_move) * EV)
show('bare transfer energy, one Gaussian', single_move * EV)
show('repulsive transfer energy, estimate, this basis only', soft_estimate * EV)
show('repulsive triplet excitation, mainly on O, SCF', soft_move * EV)
show('repulsive triplet shift, larger O basis',
     (soft_move_tz - soft_move) * EV)
show('counting-sphere radius', SPHERE * NM, 'nm', 4)
show('sphere, bare, no cation functions', n_bare0, 'electrons', 4)
show('sphere, bare, cation functions', n_bare, 'electrons', 4)
show('sphere, bare, triplet', n_move, 'electrons', 4)
show('sphere, repulsive, no cation functions', n_soft0, 'electrons', 4)
show('sphere, repulsive, cation functions', n_soft, 'electrons', 4)
show('closed-shell energy change on adding functions, bare', gain(bare) * EV)
show('same energy change, repulsive', gain(soft) * EV)
show('same energy change, repulsion removed at probed site', gain(one_open) * EV)
show('sphere, repulsion removed at probed site', n_open, 'electrons', 4)
show('alternative repulsion exponent', b2, 'bohr^-2')
show('alternative repulsion strength', A2 * EV)
show('triplet energy, alternative repulsion', other_move * EV)
show('sphere, alternative repulsion', n_other, 'electrons', 4)
show('sphere, functions on all six repulsive sites', n_six, 'electrons', 4)
show('energy change, functions on all six sites', six_gain * EV)
show('O2- top level beside model cation', homo_model * EV)
show('O2- top level beside explicit Sr2+', homo_explicit * EV)
show('lowest empty level with explicit Sr2+, this basis only', explicit.mo_energy[9] * EV)
show('MP2 change in bare transfer energy', bare_corr * EV)
show('MP2 change in repulsive triplet energy', soft_corr * EV)
show('rough electronic dielectric constant', eps_rough, '(no unit)', 1)
show('rough polarization energy, two separate carriers', polarization * EV)
show('rough operating field', field_rough, 'MV/cm', 1)
show('field energy across one bond', field_drop)
print('checks complete')
```

Output:

```
cation-anion distance: 0.260 nm
boundary charge: 2.0 e
cations given repulsion: 38
Sr2+ valence s level, def2-QZVPP: -10.417 eV
shift from def2-TZVPP: -0.0001 eV
Sr2+ filled 4s level: -66.573 eV
Sr2+ filled 4p level: -43.201 eV
lowest level after Phillips-Kleinman lift: -10.417 eV
free bare-charge level, Gaussian basis: -54.406 eV
free bare-charge level, one Gaussian: -46.195 eV
best single Gaussian exponent: 1.132 bohr^-2
repulsion exponent b: 0.500 bohr^-2
repulsion strength A: 126.419 eV
free repulsive-cation level, Gaussian basis: -10.168 eV
lattice energy U at cation site: 19.367 eV
finite-array error in U: 0.010 eV
predicted embedded bare level: -35.056 eV
computed embedded bare level: -35.285 eV
embedded repulsive level, this basis only: 7.318 eV
O2- top level, bare boundary: -12.313 eV
O2- top level, repulsive boundary: -7.382 eV
electron-hole attraction 1/d: 5.538 eV
bare transfer energy, estimate: -28.281 eV
bare transfer energy, triplet SCF: -32.237 eV
bare transfer shift, larger O basis: -0.106 eV
bare transfer energy, one Gaussian: -24.377 eV
repulsive transfer energy, estimate, this basis only: 9.161 eV
repulsive triplet excitation, mainly on O, SCF: 6.795 eV
repulsive triplet shift, larger O basis: 0.111 eV
counting-sphere radius: 0.0794 nm
sphere, bare, no cation functions: 0.0083 electrons
sphere, bare, cation functions: 1.6762 electrons
sphere, bare, triplet: 0.9969 electrons
sphere, repulsive, no cation functions: 0.0027 electrons
sphere, repulsive, cation functions: 0.0011 electrons
closed-shell energy change on adding functions, bare: -31.773 eV
same energy change, repulsive: -0.059 eV
same energy change, repulsion removed at probed site: -36.362 eV
sphere, repulsion removed at probed site: 1.6855 electrons
alternative repulsion exponent: 0.800 bohr^-2
alternative repulsion strength: 440.742 eV
triplet energy, alternative repulsion: 8.052 eV
sphere, alternative repulsion: 0.0005 electrons
sphere, functions on all six repulsive sites: 0.0011 electrons
energy change, functions on all six sites: -0.515 eV
O2- top level beside model cation: -7.430 eV
O2- top level beside explicit Sr2+: -7.673 eV
lowest empty level with explicit Sr2+, this basis only: 8.285 eV
MP2 change in bare transfer energy: 2.608 eV
MP2 change in repulsive triplet energy: 1.444 eV
rough electronic dielectric constant: 3.5 (no unit)
rough polarization energy, two separate carriers: 3.956 eV
rough operating field: 5.0 MV/cm
field energy across one bond: 0.130 eV
checks complete
```
